**Planar dipole correction for a periodic polar slab**

The program tests that a neutral slab with dipole per area $m$ has the vacuum step $m/\varepsilon_0$, and that a ramp $mz/(\varepsilon_0L)$ removes the spurious field $m/(\varepsilon_0L)$ in a cell of length $L$. For frozen Gaussian charges it asserts that the corrected three-dimensional Fourier solution agrees with an analytic open-boundary potential. It also asserts the energy term $m^2/(2\varepsilon_0L)$, the decay of lateral components, and the field left by a cut inside the slab. For dielectric slabs, uniform and graded, it compares the self-consistent periodic loop with a separate open-boundary solution. The measured error factor is compared with $1-\alpha L/(L-\ell)$ at $\alpha=1$, where $\alpha$ is the mixing factor and $\ell=\int(1-1/\varepsilon_r)\,dz$ for relative permittivity $\varepsilon_r$. In the 8 nm example the vacuum field falls from 1.92 MV/cm to rounding level and the step converges to 1.02 V. A ramp added after an uncorrected relaxation also flattens the vacuum, but gives 1.53 V. The last lines estimate effects outside the model from rough material values.

## Numerical check

```python
# Planar dipole correction for a periodically repeated, neutral polar slab.
# Result under test: with m = integral of z*rho(z) dz (dipole per area, z from
# a cut in vacuum), the isolated slab has the potential step m/eps0, the
# periodic solution has a spurious vacuum field m/(eps0*L), and the ramp
# m*z/(eps0*L) removes it. For a slab that relaxes, m must be self-consistent.
# Internal units: nm, V, elementary charge e. 1 V/nm = 10 MV/cm.
# L: cell length; eps_r: relative permittivity; pol: fixed polarization;
# ell = integral of (1 - 1/eps_r) dz; alpha: mixing factor of the loop.
import numpy as np
from scipy import constants as sc
from scipy.special import erf

EPS0 = sc.epsilon_0 / sc.e * 1e-9            # e/(V nm)
UC_CM2 = 1e-2 / sc.e * 1e-18                 # 1 uC/cm2 in e/nm2
MV_CM = 10.0                                 # 1 V/nm in MV/cm


# ---------- frozen charge: three-dimensional Fourier Poisson solution ----------
def periodic_gauss(x, centre, width, period):
    total = np.zeros_like(x)
    for n in range(-3, 4):
        total += np.exp(-(x - centre + n * period)**2 / (2 * width**2))
    return total / (width * np.sqrt(2 * np.pi))


side, cell, width = 0.5, 6.0, 0.07
n_side, n_z = 20, 240
x = np.arange(n_side) * side / n_side
z = np.arange(n_z) * cell / n_z
dz = cell / n_z
ions = [(0.01, 0.0, 0.0, 2.6), (-0.03, 0.25, 0.25, 3.0), (0.02, 0.0, 0.25, 3.7)]
rho3 = np.zeros((n_side, n_side, n_z))
for q, x0, y0, z0 in ions:
    rho3 += q * (periodic_gauss(x, x0, width, side)[:, None, None]
                 * periodic_gauss(x, y0, width, side)[None, :, None]
                 * periodic_gauss(z, z0, width, cell)[None, None, :])
kx = 2 * np.pi * np.fft.fftfreq(n_side, side / n_side)
kz = 2 * np.pi * np.fft.fftfreq(n_z, dz)
k2 = kx[:, None, None]**2 + kx[None, :, None]**2 + kz[None, None, :]**2
k2[0, 0, 0] = 1.0
rho_k = np.fft.fftn(rho3)
rho_k[0, 0, 0] = 0.0
phi3 = np.fft.ifftn(rho_k / (EPS0 * k2)).real
rho_avg, phi_avg = rho3.mean(axis=(0, 1)), phi3.mean(axis=(0, 1))
m_frozen = dz * np.sum(z * rho_avg)

# open-boundary potential of the same Gaussian sheets, in closed form
phi_open = np.zeros(n_z)
for q, x0, y0, z0 in ions:
    u = z - z0
    phi_open -= q / side**2 / (2 * EPS0) * (
        u * erf(u / (np.sqrt(2) * width))
        + width * np.sqrt(2 / np.pi) * np.exp(-u**2 / (2 * width**2)))


def vacuum_field(phi):
    i, j = int(round(4.8 / dz)), int(round(5.8 / dz))
    return -(phi[j] - phi[i]) / (z[j] - z[i])


ramp = m_frozen * z / (EPS0 * cell)
phi_fixed = phi_avg + ramp
field_before, field_after = vacuum_field(phi_avg), vacuum_field(phi_fixed)
step_open = phi_open[-1] - phi_open[0]
assert abs(field_before - m_frozen / (EPS0 * cell)) < 1e-8
assert abs(field_after) < 1e-8
assert np.ptp(phi_fixed - phi_open) < 1e-7
assert abs(step_open - m_frozen / EPS0) < 1e-8

# energy per area of the planar-averaged frozen charge
energy_gap = 0.5 * dz * np.sum(rho_avg * (phi_open - phi_avg))
assert abs(energy_gap - m_frozen**2 / (2 * EPS0 * cell)) < 1e-9

# cut placed inside the slab: wrapped charge spoils the dipole
bad_cut = 3.35
m_bad = dz * np.sum(((z - bad_cut) % cell) * rho_avg)
field_bad = vacuum_field(phi_avg + m_bad * z / (EPS0 * cell))
q_wrapped = sum(i[0] for i in ions if i[3] < bad_cut) / side**2
assert abs(field_bad + q_wrapped / EPS0) < 1e-3 * abs(field_bad)

# lateral structure decays exponentially in vacuum
lateral = np.abs(np.fft.fft2(phi3, axes=(0, 1))[1, 0])
i1, i2 = int(round(4.4 / dz)), int(round(4.8 / dz))
decay = np.log(lateral[i1] / lateral[i2]) / (z[i2] - z[i1])
assert abs(decay / (2 * np.pi / side) - 1) < 1e-5


# ---------- relaxing dielectric slab: finite-volume solutions ----------
def relax_periodic(eps_r, pol, length, m_in):
    """Total potential, total field on faces, and dipole of relaxed charge."""
    n = len(eps_r)
    h = length / n
    eye = np.eye(n)
    grad = (eye - np.roll(eye, 1, axis=1)) / h
    ramp_field = -m_in / (EPS0 * length)
    a = grad.T @ (EPS0 * eps_r[:, None] * grad)
    b = -grad.T @ (pol + EPS0 * eps_r * ramp_field)
    a[0], b[0] = 0.0, 0.0
    a[0, 0] = 1.0
    phi = np.linalg.solve(a, b)
    field = grad @ phi + ramp_field
    charge = EPS0 * (field - np.roll(field, 1)) / h
    nodes = np.arange(n) * h
    return phi - ramp_field * nodes, field, h * np.sum(nodes * charge)


def open_step(eps_r, pol, h):
    """Potential step of the isolated slab with zero field outside."""
    n = len(eps_r)
    grad = (np.eye(n, n + 1) - np.eye(n, n + 1, 1)) / h
    a = grad.T @ (EPS0 * eps_r[:, None] * grad)
    b = -grad.T @ pol
    a[0], b[0] = 0.0, 0.0
    a[0, 0] = 1.0
    phi = np.linalg.solve(a, b)
    return phi[-1] - phi[0]


def dipole_loop(eps_r, pol, length, alpha, updates):
    """Inserted dipoles and the vacuum field found with each of them."""
    m, dipoles, fields = 0.0, [], []
    for _ in range(updates + 1):
        phi, field, m_out = relax_periodic(eps_r, pol, length, m)
        dipoles.append(m)
        fields.append(field[0])
        m = m + alpha * (m_out - m)
    return np.array(dipoles), np.array(fields)


H = 0.05
thick, eps_slab, pol_uc = 3.0, 10.0, 3.0
pol_slab = pol_uc * UC_CM2


def uniform_slab(length, eps_in=eps_slab, pol_in=pol_slab):
    faces = (np.arange(int(round(length / H))) + 0.5) * H
    inside = np.abs(faces - length / 2) < thick / 2
    return np.where(inside, eps_in, 1.0), np.where(inside, pol_in, 0.0), inside


L = 8.0
eps_r, pol, inside = uniform_slab(L)
ell = thick * (1 - 1 / eps_slab)
m_star = pol_slab * thick / eps_slab
step = open_step(eps_r, pol, H)
assert abs(step - m_star / EPS0) < 1e-8

phi_u, field_u, m_u = relax_periodic(eps_r, pol, L, 0.0)
assert abs(field_u[0] - m_star / (EPS0 * (L - ell))) < 1e-8
late_step = m_u / EPS0
assert abs(late_step - step * L / (L - ell)) < 1e-7
# late ramp: flat vacuum although the step is wrong
late_field = field_u - m_u / (EPS0 * L)
assert np.max(np.abs(late_field[~inside])) < 1e-8
assert late_step > 1.2 * step

dipoles, fields = dipole_loop(eps_r, pol, L, 1.0, 60)
factor = fields[1] / fields[0]
assert abs(factor - (1 - L / (L - ell))) < 1e-7
needed = int(np.argmax(np.abs(fields) * MV_CM < 1e-6))
phi_c, field_c, m_c = relax_periodic(eps_r, pol, L, dipoles[-1])
assert np.max(np.abs(field_c[~inside])) < 1e-8
assert abs((phi_c[-1] - phi_c[0]) - step) < 1e-7

best = 1 - ell / L
assert abs(dipole_loop(eps_r, pol, L, best, 1)[1][1]) < 1e-8

# short cell: stability limit of the mixing factor
L5 = 5.0
eps5, pol5, _ = uniform_slab(L5)
limit5 = 2 * (1 - ell / L5)
f_full = dipole_loop(eps5, pol5, L5, 1.0, 10)[1]
f_below = dipole_loop(eps5, pol5, L5, limit5 - 0.02, 40)[1]
f_above = dipole_loop(eps5, pol5, L5, limit5 + 0.02, 40)[1]
factor5 = f_full[1] / f_full[0]
assert abs(f_full[-1]) > abs(f_full[0])
assert abs(f_below[-1]) < abs(f_below[0]) < abs(f_above[-1])

# graded slab: the general integrals for step and convergence factor
faces = (np.arange(len(eps_r)) + 0.5) * H
t = (faces - (L - thick) / 2) / thick
eps_g = np.where(inside, 5 + 6 * t, 1.0)
pol_g = np.where(inside, pol_slab * (0.5 + t**2), 0.0)
ell_g = H * np.sum(1 - 1 / eps_g)
step_g = open_step(eps_g, pol_g, H)
d_g, f_g = dipole_loop(eps_g, pol_g, L, 1.0, 60)
assert abs(step_g - H * np.sum(pol_g / eps_g) / EPS0) < 1e-8
assert abs(d_g[-1] / EPS0 - step_g) < 1e-7
assert abs(f_g[1] / f_g[0] - (1 - L / (L - ell_g))) < 1e-7

# uncorrected cells of growing length
growth = []
for length in (8.0, 16.0, 32.0):
    e_l, p_l, _ = uniform_slab(length)
    _, f_l, m_l = relax_periodic(e_l, p_l, length, 0.0)
    excess = m_l / (step * EPS0) - 1
    assert abs(excess - ell / (length - ell)) < 1e-6
    growth.append((length, f_l[0] * MV_CM, 100 * excess))

# ---------- size of neglected effects (rough material values) ----------
gap, breakdown, ionization = 3.4, 3.0, 7.0    # eV, MV/cm, eV
slab_field = field_c[len(field_c) // 2]
overlap_thickness = gap / abs(slab_field)
assert step < gap


def thermal_sheet(temp):
    kt = sc.k * temp
    exponent = (gap - step) * sc.e / (2 * kt)
    return sc.m_e * kt / (np.pi * sc.hbar**2) * np.exp(-exponent) * 1e-4, exponent


n300, x300 = thermal_sheet(300.0)
n500, x500 = thermal_sheet(500.0)
kappa = np.sqrt(2 * sc.m_e * ionization * sc.e) / sc.hbar * 1e-9
tail = np.exp(-2 * kappa * (L - thick) / 2)


def changed_step(eps_in, pol_in):
    e_in, p_in, _ = uniform_slab(L, eps_in, pol_in)
    return open_step(e_in, p_in, H)


surface_shift = step - changed_step(eps_slab, pol_slab - 0.1)   # 1e13 cm-2
strain_shift = changed_step(eps_slab, pol_slab + 1.0 * UC_CM2) - step
clamped_step = changed_step(5.0, pol_slab)

print("FROZEN GAUSSIAN CHARGES")
print(f"cell length {cell:.1f} nm, lateral period {side:.1f} nm, width {width:.2f} nm")
for q, x0, y0, z0 in ions:
    print(f"charge {q:+.2f} e at x,y,z = {x0:.2f}, {y0:.2f}, {z0:.1f} nm")
print(f"dipole per area {m_frozen:.5f} e/nm")
print(f"open-boundary step {step_open:.4f} V")
print(f"vacuum field before correction {field_before*MV_CM:.4f} MV/cm")
print(f"vacuum field after correction {abs(field_after)*MV_CM:.0e} MV/cm (size)")
print(f"largest mismatch with open potential {np.ptp(phi_fixed-phi_open):.0e} V")
print(f"energy correction {energy_gap*1e3:.4f} meV/nm2")
print(f"cut at {bad_cut:.2f} nm: wrapped charge {q_wrapped:.3f} e/nm2")
print(f"cut inside slab: false dipole {m_bad:.4f} e/nm")
print(f"cut inside slab: field left {field_bad*MV_CM:.3f} MV/cm")
print(f"lateral decay rate {decay:.4f} 1/nm, 2 pi/period {2*np.pi/side:.4f} 1/nm")
print("RELAXING SLAB")
print(f"eps0 = {EPS0:.6f} e/(V nm)")
print(f"thickness {thick:.1f} nm, cell {L:.1f} nm, eps_r {eps_slab:.1f}")
print(f"polarization {pol_uc:.1f} uC/cm2 = {pol_slab:.5f} e/nm2")
print(f"length ell {ell:.2f} nm")
print(f"uncorrected vacuum field {field_u[0]*MV_CM:.4f} MV/cm")
print(f"uncorrected slab field {field_u[len(field_u)//2]*MV_CM:.4f} MV/cm")
print(f"uncorrected dipole {m_u:.5f} e/nm")
print(f"step from late correction {late_step:.4f} V")
for n in range(5):
    print(f"update {n}: m {dipoles[n]:.5f} e/nm, E_vac {fields[n]*MV_CM:+.4f} MV/cm")
print(f"error factor at alpha=1: {factor:.4f}")
print(f"updates to reach 1e-6 MV/cm: {needed}")
print(f"one-update mixing factor {best:.4f}")
print(f"converged dipole {m_c:.5f} e/nm = {m_c*sc.e*1e9:.4e} C/m")
print(f"converged step {phi_c[-1]-phi_c[0]:.4f} V; isolated slab {step:.4f} V")
print(f"electron energy step {-step:.4f} eV")
print(f"converged slab field {slab_field*MV_CM:.4f} MV/cm")
print(f"largest final vacuum field {np.max(np.abs(field_c[~inside]))*MV_CM:.0e} MV/cm")
for length, f_l, ex in growth:
    print(f"uncorrected L={length:.0f} nm: E_vac {f_l:.4f} MV/cm, dipole excess {ex:.1f} %")
print(f"L={L5:.0f} nm: factor at alpha=1 {factor5:.4f}, alpha limit {limit5:.3f}")
print(f"graded slab: step {step_g:.4f} V, loop gives {d_g[-1]/EPS0:.4f} V")
print("NEGLECTED EFFECTS (rough inputs)")
print(f"gap {gap:.1f} eV, breakdown {breakdown:.0f} MV/cm, ionization {ionization:.0f} eV")
print(f"slab field / breakdown field {abs(slab_field)*MV_CM/breakdown:.2f}")
print(f"potential drop / gap {step/gap:.2f}")
print(f"thickness for band-edge overlap {overlap_thickness:.1f} nm")
print(f"thermal carriers without confinement, 300 K: {n300:.0e} cm-2, Fermi distance {x300:.0f} kT")
print(f"thermal carriers without confinement, 500 K: {n500:.0e} cm-2, Fermi distance {x500:.0f} kT")
print(f"electron density factor at the cut {tail:.0e}")
print(f"step lost to 1e13 cm-2 surface charge {surface_shift:.3f} V")
print(f"step change for 1 uC/cm2 (about 1 % strain or less) {strain_shift:.3f} V")
print(f"step with clamped ions, eps_r 5: {clamped_step:.3f} V")
print("PASS")
```

Running it gives:

```
FROZEN GAUSSIAN CHARGES
cell length 6.0 nm, lateral period 0.5 nm, width 0.07 nm
charge +0.01 e at x,y,z = 0.00, 0.00, 2.6 nm
charge -0.03 e at x,y,z = 0.25, 0.25, 3.0 nm
charge +0.02 e at x,y,z = 0.00, 0.25, 3.7 nm
dipole per area 0.04000 e/nm
open-boundary step 0.7238 V
vacuum field before correction 1.2063 MV/cm
vacuum field after correction 9e-15 MV/cm (size)
largest mismatch with open potential 3e-15 V
energy correction 2.4127 meV/nm2
cut at 3.35 nm: wrapped charge -0.080 e/nm2
cut inside slab: false dipole -0.4400 e/nm
cut inside slab: field left 14.476 MV/cm
lateral decay rate 12.5664 1/nm, 2 pi/period 12.5664 1/nm
RELAXING SLAB
eps0 = 0.055263 e/(V nm)
thickness 3.0 nm, cell 8.0 nm, eps_r 10.0
polarization 3.0 uC/cm2 = 0.18725 e/nm2
length ell 2.70 nm
uncorrected vacuum field 1.9179 MV/cm
uncorrected slab field -3.1964 MV/cm
uncorrected dipole 0.08479 e/nm
step from late correction 1.5343 V
update 0: m 0.00000 e/nm, E_vac +1.9179 MV/cm
update 1: m 0.08479 e/nm, E_vac -0.9770 MV/cm
update 2: m 0.04160 e/nm, E_vac +0.4977 MV/cm
update 3: m 0.06360 e/nm, E_vac -0.2536 MV/cm
update 4: m 0.05239 e/nm, E_vac +0.1292 MV/cm
error factor at alpha=1: -0.5094
updates to reach 1e-6 MV/cm: 22
one-update mixing factor 0.6625
converged dipole 0.05617 e/nm = 9.0000e-12 C/m
converged step 1.0165 V; isolated slab 1.0165 V
electron energy step -1.0165 eV
converged slab field -3.3882 MV/cm
largest final vacuum field 1e-13 MV/cm
uncorrected L=8 nm: E_vac 1.9179 MV/cm, dipole excess 50.9 %
uncorrected L=16 nm: E_vac 0.7643 MV/cm, dipole excess 20.3 %
uncorrected L=32 nm: E_vac 0.3469 MV/cm, dipole excess 9.2 %
L=5 nm: factor at alpha=1 -1.1739, alpha limit 0.920
graded slab: step 1.0307 V, loop gives 1.0307 V
NEGLECTED EFFECTS (rough inputs)
gap 3.4 eV, breakdown 3 MV/cm, ionization 7 eV
slab field / breakdown field 1.13
potential drop / gap 0.30
thickness for band-edge overlap 10.0 nm
thermal carriers without confinement, 300 K: 1e-07 cm-2, Fermi distance 46 kT
thermal carriers without confinement, 500 K: 2e+01 cm-2, Fermi distance 28 kT
electron density factor at the cut 4e-30
step lost to 1e13 cm-2 surface charge 0.543 V
step change for 1 uC/cm2 (about 1 % strain or less) 0.339 V
step with clamped ions, eps_r 5: 2.033 V
PASS
```
